Dear colleague,

The dipole absorption spectrum of a two-electron ion, combined with its total energy and the mean square radius of its charge cloud, determines the pair averages $\langle\mathbf r_1\cdot\mathbf r_2\rangle$ and $\langle\mathbf p_1\cdot\mathbf p_2\rangle$. I derive this for you below and show that both averages vanish when the wave function does not depend on the angle between the electrons. I then follow the angular correlation as a function of $1/Z$ and work out the numbers for a model of Li⁺.

## 1. Premises

I use atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so that lengths are in bohr ($a_0$) and energies in hartree ($E_h$). The nucleus is a fixed point charge $Z$ at the origin, and the electrons obey the nonrelativistic Hamiltonian

$$H=\tfrac12\left(p_1^2+p_2^2\right)-\frac Z{r_1}-\frac Z{r_2}+\frac1{r_{12}},\tag{1}$$

with $\mathbf p_i=-i\nabla_i$ and $r_{12}=|\mathbf r_1-\mathbf r_2|$. The energy vanishes when both electrons are at rest at infinity, far from each other. The ground-state energy $E$ is therefore minus the sum of the two ionisation energies.

I take $Z$ large enough for the ground state to be bound. It is a singlet S state. Its spatial function $\Psi$ is real, normalised, symmetric under exchange, unchanged by a common rotation of both electrons, and exponentially decaying at large distances. Because of the rotational invariance, $\Psi$ depends on three variables: $r_1$, $r_2$ and $x=\cos\theta$, where $\theta$ is the angle between $\mathbf r_1$ and $\mathbf r_2$. Angle brackets denote averages over this state, and I abbreviate

$$\mathbf R=\mathbf r_1+\mathbf r_2,\quad \mathbf P=\mathbf p_1+\mathbf p_2,\quad Q=\langle r_1^2+r_2^2\rangle,\quad T=\tfrac12\langle p_1^2+p_2^2\rangle .$$

Light is taken to act on the ion in first order and in the electric dipole approximation. These premises set the range of validity of what follows.

## 2. The angular correlation coefficient

Define

$$\tau=\frac{2\langle\mathbf r_1\cdot\mathbf r_2\rangle}{Q}.\tag{2}$$

Averaging the identities $r_{12}^2=r_1^2+r_2^2-2\,\mathbf r_1\cdot\mathbf r_2$ and $R^2=r_1^2+r_2^2+2\,\mathbf r_1\cdot\mathbf r_2$ gives

$$\tau=1-\frac{\langle r_{12}^2\rangle}{Q},\qquad \langle R^2\rangle=Q\,(1+\tau).\tag{3}$$

Neither $\langle r_{12}^2\rangle$ nor $\langle R^2\rangle$ can be negative, so $-1\le\tau\le1$.

You can read $\tau$ as a statistical correlation coefficient. Rotational invariance gives $\langle z_1\rangle=\langle z_2\rangle=0$ and $\langle z_1z_2\rangle=\langle\mathbf r_1\cdot\mathbf r_2\rangle/3$. Together with exchange symmetry it also gives $\langle z_1^2\rangle=\langle z_2^2\rangle=Q/6$. The covariance of $z_1$ and $z_2$, divided by the product of their standard deviations, is thus $\tau$. A negative value means that the electrons favour opposite sides of the nucleus, each configuration being weighted by $r_1r_2$.

The same number is a moment of the Coulomb hole. Let $n(r)$ be the electron density, normalised to 2, and let $g(r_{12})$ be the probability distribution of the interelectronic distance, normalised to 1. As a reference, let $g_0(r_{12})$ be the distribution for two independent electrons, each drawn from $n(r)/2$. The reference has the same $Q$, and in it the mean of $\mathbf r_1\cdot\mathbf r_2$ factorises into the product of two vanishing mean positions. Its mean square distance is therefore $Q$, and (3) becomes

$$\tau=-\frac1Q\int_0^\infty r_{12}^2\,\left[g(r_{12})-g_0(r_{12})\right]dr_{12}.\tag{4}$$

With the hole defined as $g-g_0$, at fixed density, its second moment is $-\tau Q$.

## 3. Radial functions have no angular correlation

After integration over the orientation of the triangle formed by the nucleus and the electrons, the volume element is $d\mu\,dx/2$, where $d\mu=16\pi^2r_1^2r_2^2\,dr_1\,dr_2$. Since $\mathbf r_1\cdot\mathbf r_2=r_1r_2x$,

$$\langle\mathbf r_1\cdot\mathbf r_2\rangle=\int d\mu\;r_1r_2\;\frac12\int_{-1}^{1}x\,\Psi^2\,dx .\tag{5}$$

Expand the wave function in Legendre polynomials,

$$\Psi=\sum_{l=0}^\infty\psi_l(r_1,r_2)\,P_l(x).$$

The recurrence $(2l+1)\,xP_l=(l+1)P_{l+1}+lP_{l-1}$ and the orthogonality relation $\frac12\int P_lP_{l'}\,dx=\delta_{ll'}/(2l+1)$ show that $x$ connects each $l$ with its two neighbours and with no other value:

$$\frac12\int_{-1}^1x\,P_lP_{l+1}\,dx=\frac{l+1}{(2l+1)(2l+3)}.$$

Each neighbouring pair occurs twice in $\Psi^2$, so

$$\langle\mathbf r_1\cdot\mathbf r_2\rangle=\sum_{l=0}^\infty\frac{2(l+1)}{(2l+1)(2l+3)}\int r_1r_2\,\psi_l\,\psi_{l+1}\,d\mu .\tag{6}$$

A purely radial, or s-limit, function consists of $\psi_0$ alone. Every term of (6) then contains a vanishing factor, and $\tau=0$. This holds for a doubly occupied s orbital, such as the restricted Hartree–Fock function, and for any superposition of products of s orbitals, however strongly it correlates $r_1$ with $r_2$. Adding s functions to such a basis cannot move $\tau$ from zero. The first term of (6) is the interference of $\psi_0$ with $\psi_1$, with coefficient $2/3$, and is linear in the amplitude of the p wave.

The momenta behave in the same way. Integration by parts gives

$$\langle\mathbf p_1\cdot\mathbf p_2\rangle=\int\nabla_1\Psi\cdot\nabla_2\Psi\;d^3r_1\,d^3r_2 .$$

For a radial function the integrand is $x\,(\partial\psi_0/\partial r_1)(\partial\psi_0/\partial r_2)$, which is odd in $x$ and integrates to zero.

Equation (5) also connects the sign of $\tau$ with the shape of the hole. Pairing $x$ with $-x$ turns the inner integral into $\int_0^1x\,[\Psi^2(x)-\Psi^2(-x)]\,dx$. At fixed radii, $r_{12}$ grows as $x$ falls. If $\Psi^2$ is a nondecreasing function of $r_{12}$ at all fixed radii, the bracket is nowhere positive, and $\tau\le0$.

## 4. Three oscillator-strength sums

Let $|m\rangle$ be the excited eigenstates of $H$, with excitation energies $\omega_m=E_m-E>0$, and write $|0\rangle$ for $\Psi$. The oscillator strengths and their sums are defined by

$$f_m=\tfrac23\,\omega_m\left|\langle m|\mathbf R|0\rangle\right|^2,\qquad S(k)=\sum_mf_m\,\omega_m^{\,k}.\tag{7}$$

The sum includes the integral over the continua of single and double ionisation, and $\omega_m$ is in hartree. Because the ground state is isotropic, the three Cartesian components of $\mathbf R$ contribute equally to each degenerate level, so the absorption does not depend on your polarisation. By the golden rule the absorption cross section is $\sigma(\omega)=2\pi^2\alpha\,df/d\omega$, with $\alpha$ the fine-structure constant. In terms of what you record,

$$S(k)=\frac1{2\pi^2\alpha}\int_0^\infty\omega^k\,\sigma(\omega)\,d\omega ,$$

where the discrete lines count with their integrated areas.

The amplitudes $\langle m|\mathbf R|0\rangle$ are the expansion coefficients of the function $\mathbf R\Psi$ in eigenstates of $H$. Its coefficient along the ground state is $\langle\mathbf R\rangle$, which vanishes by rotational invariance. We may therefore add the ground state to the sum and use completeness:

$$S(k)=\tfrac23\,\langle\mathbf R\Psi|(H-E)^{k+1}|\mathbf R\Psi\rangle ,\qquad k=-1,0,1,\tag{8}$$

with a sum over the three components understood.

**The sum $S(-1)$.** For $k=-1$ the operator in (8) is the identity. With (3),

$$S(-1)=\tfrac23\langle R^2\rangle=\tfrac23\left(Q+2\langle\mathbf r_1\cdot\mathbf r_2\rangle\right)=\tfrac23\,Q\,(1+\tau).\tag{9}$$

**The sum $S(0)$.** Here I need the action of $H-E$ on $\mathbf R\Psi$. All the potential terms of (1), including the repulsion, commute with $\mathbf R$. For the kinetic terms the product rule gives $\nabla_i^2(z_i\Psi)=z_i\nabla_i^2\Psi+2\,\partial\Psi/\partial z_i$, and likewise for the other components. Since $(H-E)\Psi=0$,

$$(H-E)\,\mathbf R\Psi=-(\nabla_1+\nabla_2)\Psi=-i\,\mathbf P\Psi .\tag{10}$$

Insert this in (8), write $\Psi\nabla\Psi=\frac12\nabla\Psi^2$ and integrate by parts. The surface term vanishes because $\Psi$ decays, and $(\nabla_1+\nabla_2)\cdot\mathbf R=6$. Hence

$$S(0)=-\tfrac13\int\mathbf R\cdot(\nabla_1+\nabla_2)\Psi^2\;d^3r_1\,d^3r_2=2 .\tag{11}$$

This is the Thomas–Reiche–Kuhn rule. It contains no information on correlation, so it fixes the absolute scale of your cross section independently of $\tau$.

**The sum $S(1)$.** For $k=1$, let one factor $H-E$ act to each side in (8). The result is the squared norm of the function (10), which is finite because the kinetic energy is finite:

$$S(1)=\tfrac23\langle P^2\rangle=\tfrac43\left(T+\langle\mathbf p_1\cdot\mathbf p_2\rangle\right).\tag{12}$$

## 5. From your data to the pair averages

Each of (9) and (12) contains a one-electron average beside the pair average, so each needs one further datum. For (12), the virial theorem for a bound eigenstate of a Coulomb Hamiltonian gives $T=-E$, which you have from the two ionisation energies. For (9), the quantity $Q=\int r^2n(r)\,d^3r$ follows from the elastic form factor at small momentum transfer $q$. Averaging $e^{i\mathbf q\cdot\mathbf r}$ over directions and expanding the sine gives

$$F(q)=\int n(r)\,\frac{\sin qr}{qr}\,d^3r=2-\frac{q^2Q}{6}+O(q^4).$$

Solving (9) and (12) for the pair averages yields the result I announced:

$$\langle\mathbf r_1\cdot\mathbf r_2\rangle=\tfrac34S(-1)-\tfrac12Q,\qquad \tau=\frac{3S(-1)}{2Q}-1,\tag{13}$$

$$\langle\mathbf p_1\cdot\mathbf p_2\rangle=\tfrac34S(1)+E .\tag{14}$$

Two consequences bear on your measurement. First, both results are differences. A relative error $\eta_r$ in the ratio $S(-1)/Q$, and a relative error $\eta_p$ in $S(1)$ at known $E$, produce the errors

$$\delta\tau=(1+\tau)\,\eta_r,\qquad \delta\langle\mathbf p_1\cdot\mathbf p_2\rangle=\tfrac34S(1)\,\eta_p .\tag{15}$$

Second, a spectrum that stops at a photon energy $\Omega$ still brackets $\tau$. Write $S_\Omega(k)$ for the part of the sum with $\omega_m\le\Omega$. By (11), the omitted transitions carry the total strength $2-S_\Omega(0)$. Each of them has $f_m\ge0$ and $1/\omega_m<1/\Omega$, so their contribution to $S(-1)$ lies between zero and $[2-S_\Omega(0)]/\Omega$. Then (13) gives

$$0\le\tau-\left[\frac{3S_\Omega(-1)}{2Q}-1\right]\le\frac{3\,[2-S_\Omega(0)]}{2Q\,\Omega}\le\frac{3S(1)}{2Q\,\Omega^2}.\tag{16}$$

The last step uses $f_m\le f_m\omega_m/\Omega$ for the omitted transitions. Cutting off the spectrum thus shifts the inferred $\tau$ towards negative values, by an amount that you can bound with absolute cross sections measured below $\Omega$.

## 6. The dependence on $1/Z$

Introduce the scaled positions $\boldsymbol\rho_i=Z\mathbf r_i$, the scaled distance $u=Zr_{12}$ and the parameter $\lambda=1/Z$. With gradients now taken with respect to $\boldsymbol\rho_i$,

$$H=Z^2\left(H_0+\frac\lambda u\right),\qquad H_0=\sum_{i=1}^2\left(-\tfrac12\nabla_i^2-\frac1{\rho_i}\right).$$

The scale cancels in the ratio (2), so $\tau$ depends on $Z$ through $\lambda$ alone. The ground state of $H_0$ is $\Phi_0=e^{-\rho_1-\rho_2}/\pi$, with eigenvalue $-1$. It is radial, so $\tau=0$ at $\lambda=0$. Each electron in it has $\langle\rho^2\rangle=4\int_0^\infty\rho^4e^{-2\rho}d\rho=3$ and a mean square scaled momentum of 1. The leading terms at large $Z$ are therefore $Q=6/Z^2$, $S(-1)=4/Z^2$ and $S(1)=4Z^2/3$.

This eigenvalue is isolated and nondegenerate, so Rayleigh–Schrödinger perturbation theory applies. Write the scaled wave function as $\Phi=\Phi_0+\lambda\Phi_1+\dots$ The terms of first order in the Schrödinger equation give

$$(H_0+1)\,\Phi_1=-\left(\frac1u-\epsilon_1\right)\Phi_0,\qquad \epsilon_1=\langle\Phi_0|u^{-1}|\Phi_0\rangle .$$

By (6), the first-order part of $\langle\boldsymbol\rho_1\cdot\boldsymbol\rho_2\rangle$ comes from the $l=1$ component of $\Phi_1$, which I call $\chi(\rho_1,\rho_2)\,P_1(x)$. The other products in (6) have two factors of order $\lambda$.

To isolate $\chi$, use the multipole expansion $1/u=\sum_l\rho_<^l\,\rho_>^{-l-1}P_l(x)$, where $\rho_<$ and $\rho_>$ are the smaller and the larger radius. The angular part of each Laplacian multiplies $P_l(x)$ by $-l(l+1)/\rho_i^2$, so $H_0$ does not mix different $l$. The $l=1$ component obeys

$$A\chi=-\frac{\rho_<}{\rho_>^2}\,\Phi_0,\qquad A=1+\sum_{i=1}^2\left(-\frac1{2\rho_i^2}\frac{\partial}{\partial\rho_i}\rho_i^2\frac{\partial}{\partial\rho_i}+\frac1{\rho_i^2}-\frac1{\rho_i}\right).\tag{17}$$

Insert the first term of (6), with its coefficient $2/3$, in (2), and use $\langle\rho_1^2+\rho_2^2\rangle=6+O(\lambda)$ in the denominator. With $d\mu$ now written in the scaled radii,

$$\tau=\frac{\tau_1}{Z}+O(Z^{-2}),\qquad \tau_1=\frac29\int\rho_1\rho_2\,\Phi_0\,\chi\;d\mu .\tag{18}$$

The sign of $\tau_1$ follows without solving (17). Each bracket in $A$ is the radial Hamiltonian of a hydrogen p electron, whose lowest eigenvalue is $-1/8$. Hence $A\ge3/4$, and $\chi$ is the unique minimiser of

$$\mathcal F[\chi]=\int\chi A\chi\;d\mu+2\int\chi\,\frac{\rho_<}{\rho_>^2}\,\Phi_0\;d\mu .\tag{19}$$

After integration by parts, the first term contains $\chi$ through its square and the squares of its derivatives. Replacing $\chi$ by $-|\chi|$ leaves that term unchanged. The same replacement would lower the second term if $\chi$ were positive in any region, so the minimiser has $\chi\le0$. It is not identically zero, because the right side of (17) is not. Therefore $\tau_1<0$: as $1/Z$ tends to zero, $\tau$ approaches zero linearly and from below, and $\langle\mathbf r_1\cdot\mathbf r_2\rangle=\tau Q/2$ has the leading term $3\tau_1/Z^3$.

## 7. An explicitly correlated model for finite $Z$

To reach $Z=3$ I use Hylleraas coordinates, $s=\rho_1+\rho_2$, $t=\rho_1-\rho_2$ and $u$, and assume the trial form

$$\Phi=e^{-s}\sum_{a=0}^2\;\sum_{b=0,2}\;\sum_{c=0}^{c_{\max}}v_{abc}\,s^a\,t^b\,u^c .\tag{20}$$

Even powers of $t$ ensure exchange symmetry. The choices $c_{\max}=0$, 1 and 2 give 6, 12 and 18 functions, and the first of these spaces is purely radial. The fixed exponent and the ranges of the powers are assumptions of the model, and the numbers obtained with (20) are the model's.

At fixed radii $u\,du=-\rho_1\rho_2\,dx$. Also $\rho_1\rho_2=(s^2-t^2)/4$ and $d\rho_1\,d\rho_2=ds\,dt/2$. The volume element becomes $\pi^2w\,ds\,dt\,du$, with $w=u(s^2-t^2)$, on the region $|t|\le u\le s$. All integrands below are even in $t$, so I keep $t\ge0$ and drop the common factor $2\pi^2$.

Let subscripts denote partial derivatives, let $\mathbf e_1$ and $\mathbf e_2$ be the unit vectors along $\boldsymbol\rho_1$ and $\boldsymbol\rho_2$, and let $\mathbf e$ be the unit vector along $\boldsymbol\rho_1-\boldsymbol\rho_2$. The chain rule gives

$$\nabla_1\Phi=(\Phi_s+\Phi_t)\,\mathbf e_1+\Phi_u\,\mathbf e,\qquad \nabla_2\Phi=(\Phi_s-\Phi_t)\,\mathbf e_2-\Phi_u\,\mathbf e ,$$

and the law of cosines gives

$$\mathbf e_1\cdot\mathbf e_2=\frac{s^2+t^2-2u^2}{s^2-t^2},\quad \mathbf e_1\cdot\mathbf e=\frac{u^2+st}{u(s+t)},\quad \mathbf e_2\cdot\mathbf e=-\frac{u^2-st}{u(s-t)} .$$

Half the sum of the squared gradients is the kinetic integrand. In the sum of the two gradients $\Phi_u$ cancels, leaving $\Phi_s(\mathbf e_1+\mathbf e_2)+\Phi_t(\mathbf e_1-\mathbf e_2)$. These two vectors are orthogonal, and the square of their sum is the integrand for $P^2$. After multiplication by $w$, each average is a quadratic form in the coefficient vector $v$, with the symmetric matrix named in the table.

| Scaled quantity | Integrand | Matrix |
|---|---|---|
| norm | $w\,\Phi^2$ | $\mathsf N$ |
| $1/\rho_1+1/\rho_2$ | $4su\,\Phi^2$ | $\mathsf W$ |
| $1/u$ | $(s^2-t^2)\,\Phi^2$ | $\mathsf V$ |
| $\rho_1^2+\rho_2^2$ | $\frac12(s^2+t^2)\,w\,\Phi^2$ | $\mathsf Q$ |
| $u^2$ | $u^2w\,\Phi^2$ | $\mathsf U$ |
| kinetic energy | $w(\Phi_s^2+\Phi_t^2+\Phi_u^2)+2\Phi_u[s(u^2-t^2)\Phi_s+t(s^2-u^2)\Phi_t]$ | $\mathsf K$ |
| $P^2$ | $4u[(s^2-u^2)\Phi_s^2+(u^2-t^2)\Phi_t^2]$ | $\mathsf M$ |

Every integrand is a polynomial times $e^{-2s}$. Integrating over $t$, then $u$, then $s$ gives the one formula needed:

$$\int_0^\infty ds\int_0^sdu\int_0^udt\;e^{-2s}s^at^bu^c=\frac{(a+b+c+2)!}{2^{a+b+c+3}\,(b+1)(b+c+2)} .\tag{21}$$

Making the energy stationary with respect to $v$ leads to the Rayleigh–Ritz problem

$$(\mathsf K-\mathsf W+\lambda\mathsf V)\,v=\epsilon\,\mathsf N\,v ,\tag{22}$$

of which I take the lowest root. Write $\bar{\mathsf X}=v^{\mathsf T}\mathsf Xv/v^{\mathsf T}\mathsf Nv$ for any of the matrices. Undoing the scaling gives

$$E=Z^2\epsilon,\quad Q=\bar{\mathsf Q}/Z^2,\quad T=Z^2\bar{\mathsf K},\quad \langle P^2\rangle=Z^2\bar{\mathsf M},\quad \tau=1-\bar{\mathsf U}/\bar{\mathsf Q}.\tag{23}$$

At $\lambda=0$ the solution is the vector $v_0$ that represents $e^{-s}$. For it, (21) gives $\bar{\mathsf K}=1$, $\bar{\mathsf W}=2$, $\bar{\mathsf Q}=\bar{\mathsf U}=6$, $\bar{\mathsf M}=2$ and $\epsilon_1=\bar{\mathsf V}=5/8$. Putting $v=v_0+\lambda v_1+\dots$ in (22) and (23) gives the model's slope:

$$(\mathsf K-\mathsf W+\mathsf N)\,v_1=-\left(\mathsf V-\tfrac58\mathsf N\right)v_0,\qquad \tau_1=\frac{2\,v_0^{\mathsf T}(\mathsf Q-\mathsf U)\,v_1}{v_0^{\mathsf T}\mathsf Q\,v_0}.\tag{24}$$

The first equation leaves a multiple of $v_0$ in $v_1$ undetermined. That multiple drops out of the second, because $v_0^{\mathsf T}(\mathsf Q-\mathsf U)v_0=0$.

## 8. Numerical illustration: Li⁺

For $Z$ = 3, equations (22) and (23) give the following values in atomic units. The rows $S(-1)$ and $S(1)$ are the ground-state averages (9) and (12), evaluated with the trial function, and $\langle\mathbf p_1\cdot\mathbf p_2\rangle$ is obtained as $\langle P^2\rangle/2-T$.

| Quantity | 6 functions (radial) | 12 functions | 18 functions |
|---|---|---|---|
| $E$ | -7.2514 | -7.2794 | -7.2799 |
| $T$ | 7.2504 | 7.2791 | 7.2798 |
| $Q$ | 0.8989 | 0.8926 | 0.8926 |
| $S(-1)$ | 0.5992 | 0.5708 | 0.5720 |
| $S(1)$ | 9.667 | 10.113 | 10.092 |
| $\langle\mathbf r_1\cdot\mathbf r_2\rangle$ | 0 | −0.0181 | −0.0173 |
| $\langle\mathbf p_1\cdot\mathbf p_2\rangle$ | 0 | 0.306 | 0.289 |
| $\tau$ | 0 | −0.0407 | −0.0387 |

Both pair averages vanish in the radial space, as Section 3 requires. Once powers of $u$ are admitted, the positions are negatively correlated and the momenta positively. With 18 functions, which I use from here on, $S(-1)$ lies 3.9 per cent below $2Q/3$, and $S(1)$ lies 4.0 per cent above $4T/3$. Equation (14), which replaces $T$ by $-E$ as for an eigenstate, gives $\langle\mathbf p_1\cdot\mathbf p_2\rangle$ = 0.289.

The same matrices place Li⁺ on the curve of $\tau$ against $1/Z$. The last row is the limit given by (24).

| $1/Z$ | $\tau$ | $Z\tau$ |
|---|---|---|
| 1/3 (Li⁺) | −0.0387 | −0.116 |
| 1/4 | −0.0298 | −0.119 |
| 1/6 | −0.0203 | −0.122 |
| 1/12 | −0.0104 | −0.124 |
| 0 | 0 | −0.126 |

A second route to the slope does not use (20). Minimising (19) over the 16 functions $\rho_1^a\rho_2^b\,e^{-\rho_1-\rho_2}$, with $a$ and $b$ from 1 to 4, and inserting the minimiser in (18) gives $\tau_1$ = −0.126. The magnitude of $Z\tau$ rises down the table, so the leading term $\tau_1/Z$ overstates the angular correlation of Li⁺. With the slope from (24) it gives −0.0422, against the model's −0.0387.

These values show what your measurement has to supply. The radius $Q$ must be that of the interacting ion: with the hydrogenic $6/Z^2$ in its place, (13) would return $\tau$ = 0.287, which has the wrong sign. Suppose that you want each pair correlation to a fraction 0.1 of its size. By (15), you then need the ratio $S(-1)/Q$ to 0.40 per cent for $\tau$, and $S(1)$ to 0.38 per cent for $\langle\mathbf p_1\cdot\mathbf p_2\rangle$. By (16), the unrecorded part of the spectrum shifts $\tau$ by no more than that same fraction if your data extend to $\Omega$ = 66 $E_h$, a photon energy of 1800 eV.